# Usable Share of Absorbed Power in a Thermophotovoltaic Cell with a Mirror: a program that tests the result

```python
# Result under test: the above-gap share of the net power absorbed by a cell is
#     s = f / (f + (1 - f) * (1 - R))
# f: fraction of the source's emitted power above the gap
# R: power-weighted fraction of below-gap light returned to the source
# The source is black, above-gap light is fully absorbed, no light escapes.
# Independent road: Planck radiation is cut into spectral slices, and each
# slice is followed through its reflections between cell and source.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

h, c, kB, q = const.h, const.c, const.k, const.e
PER_CM2 = 1e-4                      # W/m^2 to W/cm^2

f, R = 0.16, 0.98
gap_eV, cell_T, voltage = 0.75, 300.0, 0.5
gap = gap_eV * q


def share_formula(f, R):
    return f / (f + (1 - f) * (1 - R))


def power_fraction_above(x):
    n = np.arange(1, 60)
    terms = x**3 / n + 3 * x**2 / n**2 + 6 * x / n**3 + 6 / n**4
    return 15 / np.pi**4 * np.sum(np.exp(-n * x) * terms)


def number_fraction_above(x):
    n = np.arange(1, 60)
    terms = x**2 / n + 2 * x / n**2 + 2 / n**3
    return np.sum(np.exp(-n * x) * terms) / (2 * zeta(3))


def slices(low, high, T, bias=0.0):
    """Photon energies and hemispherical power (W/m^2) of spectral slices."""
    node, weight = np.polynomial.legendre.leggauss(200)
    E = low + (high - low) * (node + 1) / 2
    density = 2 * np.pi * E**3 / (h**3 * c**2)
    density = density / np.expm1((E - q * bias) / (kB * T))
    return E, density * weight * (high - low) / 2


def follow(emitted, absorptance, emissivity):
    """Power absorbed by the cell and net power lost by the source."""
    travelling = emitted.copy()
    absorbed = np.zeros_like(emitted)
    regained = np.zeros_like(emitted)
    for _ in range(80):
        absorbed += absorptance * travelling
        back = (1 - absorptance) * travelling
        regained += emissivity * back
        travelling = (1 - emissivity) * back
    return absorbed.sum(), (emitted - regained).sum()


# Source temperature that puts the chosen fraction above the gap
x_gap = brentq(lambda x: power_fraction_above(x) - f, 1, 20, xtol=1e-13)
T = gap / (kB * x_gap)
E_low, P_low = slices(0.0, gap, T)
E_high, P_high = slices(gap, gap + 45 * kB * T, T)
total = P_low.sum() + P_high.sum()


def planck_wavelength(lam):
    return 2 * np.pi * h * c**2 / lam**5 / np.expm1(h * c / (lam * kB * T))


lam_gap = h * c / gap
above_by_wavelength = quad(planck_wavelength, lam_gap / 10, lam_gap,
                           epsrel=1e-10)[0]
assert abs(above_by_wavelength / (const.sigma * T**4) - f) < 1e-7
assert abs(total / (const.sigma * T**4) - 1) < 1e-7


def traced_share(a_high=1.0, a_low=1 - R, e=1.0):
    high, high_loss = follow(e * P_high, a_high, e)
    low, low_loss = follow(e * P_low, a_low, e)
    assert abs((high + low) / (high_loss + low_loss) - 1) < 1e-10
    return high / (high + low)


# Main result, and the limit without a mirror
s = share_formula(f, R)
assert abs(traced_share() - s) < 1e-7
assert abs(traced_share(a_low=1.0) - f) < 1e-7
assert abs(s - 0.90) < 0.01

# Sensitivity to the mirror, and mirror needed for a 90 percent share
slope = f * (1 - f) / (f + (1 - f) * (1 - R))**2
step = 1e-4
slope_traced = (traced_share(a_low=1 - R - step)
                - traced_share(a_low=1 - R + step)) / (2 * step)
assert abs(slope_traced / slope - 1) < 1e-4
target = 0.90
R_needed = 1 - f * (1 - target) / (target * (1 - f))
assert abs(traced_share(a_low=1 - R_needed) - target) < 1e-7

# Absorptance rising with photon energy; its plain mean is still 1 - R
a_slope = 2 * (1 - R) * E_low / gap
a_weighted = np.sum(a_slope * P_low) / P_low.sum()
s_slope = traced_share(a_low=a_slope)
assert abs(s_slope - share_formula(f, 1 - a_weighted)) < 1e-7
assert abs(s_slope - s) > 0.005

# Share by photon count
N_high, N_low = np.sum(P_high / E_high), np.sum(P_low / E_low)
count_fraction = N_high / (N_high + N_low)
assert abs(count_fraction - number_fraction_above(x_gap)) < 1e-7
count_share = N_high / (N_high + (1 - R) * N_low)
assert count_share < s


# Source that is not black, and front reflection above the gap
def taken(a, e):
    return a / (a + e - e * a)


def share_general(a_high, a_low, e):
    high = f * taken(a_high, e)
    return high / (high + (1 - f) * taken(a_low, e))


e_grey, index = 0.9, 3.4
front_R = ((index - 1) / (index + 1))**2
s_grey = traced_share(e=e_grey)
s_front = traced_share(a_high=1 - front_R)
s_both = traced_share(a_high=1 - front_R, e=e_grey)
assert abs(s_grey - share_general(1.0, 1 - R, e_grey)) < 1e-7
assert abs(s_front - share_general(1 - front_R, 1 - R, 1.0)) < 1e-7
assert abs(s_both - share_general(1 - front_R, 1 - R, e_grey)) < 1e-7

# Emission by the cell itself, at its operating voltage
cell_high = slices(gap, gap + 45 * kB * cell_T, cell_T, voltage)[1].sum()
cell_low = (1 - R) * slices(0.0, gap, cell_T)[1].sum()
net_high = P_high.sum() - cell_high
net_low = (1 - R) * P_low.sum() - cell_low
s_cell = net_high / (net_high + net_low)
assert abs(s_cell - s) < 0.005

# Gap lowered by warming of the cell
gap_shift_eV = 0.01
f_warm = power_fraction_above((gap - gap_shift_eV * q) / (kB * T))
s_warm = share_formula(f_warm, R)

# Edge leak on each crossing: usable share of the source's heat loss
leak = 0.01
usable_leak = (1 - leak) * P_high.sum()
returned_leak = (1 - leak)**2 * R * P_low.sum()
s_leak = usable_leak / (total - returned_leak)

# Electrical ceiling: one electron per usable photon at the chosen voltage
absorbed = P_high.sum() + (1 - R) * P_low.sum()
current = q * N_high
efficiency = current * voltage / absorbed
mean_energy = (kB * T * np.pi**4 / 15 * power_fraction_above(x_gap)
               / (2 * zeta(3) * number_fraction_above(x_gap)))
assert abs(efficiency - s * q * voltage / mean_energy) < 1e-6

print(f"Emitted power above gap: {100*f:.1f} %")
print(f"Emitted power below gap: {100*(1-f):.1f} %")
print(f"Below-gap reflectance: {100*R:.1f} %")
print(f"Below-gap absorbed, of emission: {100*(1-f)*(1-R):.2f} %")
print(f"Returned, of emission: {100*(1-f)*R:.2f} %")
print(f"Total absorbed, of emission: {100*(f+(1-f)*(1-R)):.2f} %")
print(f"Usable share, formula: {100*s:.2f} %")
print(f"Usable share, traced slices: {100*traced_share():.2f} %")
print(f"Usable share without mirror: {100*traced_share(a_low=1.0):.2f} %")
print(f"Share gained per point of reflectance: {slope:.2f} points")
for mirror in (0.95, 0.97, 0.99):
    value = traced_share(a_low=1 - mirror)
    print(f"Usable share at R = {100*mirror:.0f} %: {100*value:.2f} %")
print(f"Reflectance for 90 % share: {100*R_needed:.2f} %")
print(f"Gap: {gap_eV:.2f} eV")
print(f"Gap over kT of source: {x_gap:.3f} (no unit)")
print(f"Source temperature: {T:.0f} K")
print(f"Emitted power: {total*PER_CM2:.2f} W/cm2")
print(f"Usable absorbed power: {P_high.sum()*PER_CM2:.3f} W/cm2")
print(f"Wasted absorbed power: {(1-R)*P_low.sum()*PER_CM2:.3f} W/cm2")
print(f"Net absorbed power: {absorbed*PER_CM2:.3f} W/cm2")
print(f"Returned power: {R*P_low.sum()*PER_CM2:.2f} W/cm2")
print(f"Photons emitted above gap, by count: {100*count_fraction:.2f} %")
print(f"Usable share by photon count: {100*count_share:.1f} %")
print(f"Mean usable photon energy: {mean_energy/q:.3f} eV")
print(f"Cell voltage: {voltage:.2f} V")
print(f"Current ceiling: {current*PER_CM2:.2f} A/cm2")
print(f"Efficiency ceiling at this voltage: {100*efficiency:.1f} %")
print(f"Sloping absorptance, plain mean: {100*(1-R):.2f} %")
print(f"Sloping absorptance, weighted mean: {100*a_weighted:.2f} %")
print(f"Share, sloping absorptance: {100*s_slope:.2f} %")
print(f"Source emissivity, grey case: {e_grey:.2f} (no unit)")
print(f"Share, grey source: {100*s_grey:.2f} %")
print(f"Refractive index, bare front: {index:.1f} (no unit)")
print(f"Front reflectance above gap: {100*front_R:.1f} %")
print(f"Share, front reflection: {100*s_front:.2f} %")
print(f"Share, grey source and front reflection: {100*s_both:.2f} %")
print(f"Cell temperature: {cell_T:.0f} K")
print(f"Cell emission above gap: {cell_high*PER_CM2:.4f} W/cm2")
print(f"Cell emission below gap: {cell_low*PER_CM2:.5f} W/cm2")
print(f"Share, with cell emission: {100*s_cell:.2f} %")
print(f"Gap lowering by warming: {gap_shift_eV:.2f} eV")
print(f"Emission above lowered gap: {100*f_warm:.2f} %")
print(f"Share, lowered gap: {100*s_warm:.2f} %")
print(f"Edge leak per crossing: {100*leak:.1f} %")
print(f"Usable share of source heat loss, leak: {100*s_leak:.1f} %")
print("verified")
```

Output:

```
Emitted power above gap: 16.0 %
Emitted power below gap: 84.0 %
Below-gap reflectance: 98.0 %
Below-gap absorbed, of emission: 1.68 %
Returned, of emission: 82.32 %
Total absorbed, of emission: 17.68 %
Usable share, formula: 90.50 %
Usable share, traced slices: 90.50 %
Usable share without mirror: 16.00 %
Share gained per point of reflectance: 4.30 points
Usable share at R = 95 %: 79.21 %
Usable share at R = 97 %: 86.39 %
Usable share at R = 99 %: 95.01 %
Reflectance for 90 % share: 97.88 %
Gap: 0.75 eV
Gap over kT of source: 5.770 (no unit)
Source temperature: 1508 K
Emitted power: 29.36 W/cm2
Usable absorbed power: 4.698 W/cm2
Wasted absorbed power: 0.493 W/cm2
Net absorbed power: 5.191 W/cm2
Returned power: 24.17 W/cm2
Photons emitted above gap, by count: 6.09 %
Usable share by photon count: 76.4 %
Mean usable photon energy: 0.923 eV
Cell voltage: 0.50 V
Current ceiling: 5.09 A/cm2
Efficiency ceiling at this voltage: 49.0 %
Sloping absorptance, plain mean: 2.00 %
Sloping absorptance, weighted mean: 2.19 %
Share, sloping absorptance: 89.67 %
Source emissivity, grey case: 0.90 (no unit)
Share, grey source: 89.57 %
Refractive index, bare front: 3.4 (no unit)
Front reflectance above gap: 29.8 %
Share, front reflection: 87.00 %
Share, grey source and front reflection: 86.15 %
Cell temperature: 300 K
Cell emission above gap: 0.0121 W/cm2
Cell emission below gap: 0.00092 W/cm2
Share, with cell emission: 90.49 %
Gap lowering by warming: 0.01 eV
Emission above lowered gap: 16.73 %
Share, lowered gap: 90.94 %
Edge leak per crossing: 1.0 %
Usable share of source heat loss, leak: 82.0 %
verified
```
